Patchy negative charge in Al₂O₃ on silicon: recovering its mean and spread from a smeared C–V curve

1. The exercise

A MOS capacitor has an Al₂O₃ film of thickness t_ox = 20 nm on p-type silicon. The bulk hole density is p₀ = 10¹⁶ cm⁻³ and the temperature is T = 300 K. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute, 300 K). Four parameters of the model are assumed:

• relative permittivity of the film: 8
• intrinsic carrier density: n_i = 10¹⁰ cm⁻³
• gate–silicon work-function difference: φ_ms = −0.3 V, with a tolerance of ±0.02 V
• width of the charge patches: 10000 nm

The film carries fixed negative charge at its interface with the silicon. Let N be the local number of negative elementary charges per area, so that the charge per area is Q = −qN. The area fractions of the patches follow a normal distribution of N with mean N̄ and standard deviation σ_N.

The capacitance per area C is measured at low frequency, meaning that electrons and holes both follow the test signal. Gate voltage V is counted from the silicon bulk. The readings below were made for this exercise and rounded to steps of 0.01; C_ox is the film capacitance per area.

Reading | V (V) | c = C/C_ox
1 | 0.6 | 0.54
2 | 1.2 | 0.21
3 | 1.8 | 0.64

Find N̄ and σ_N from readings 1 and 2, state how far rounding can move them, and test the model with reading 3.

2. Wide patches act as parallel capacitors

At the onset of strong inversion, where the band bending is 2(kT/q) ln(p₀/n_i), the depletion approximation gives a depletion width of 304 nm. The patches are more than twenty times wider than this width and than t_ox. The model therefore drops lateral fields and treats each patch as a one-dimensional capacitor. Its flat-band voltage is

V_FB = φ_ms − Q/C_ox = φ_ms + qN/C_ox.

V_FB is then normally distributed, with

mean m = φ_ms + qN̄/C_ox,
standard deviation s = qσ_N/C_ox.

The patches share one gate, so their capacitances add in proportion to area. If C₀(V) is the curve of a uniform capacitor with zero flat-band voltage, then

C(V) = ∫ g(t) C₀(V − m − t) dt,
g(t) = exp(−t²/2s²) / (s√(2π)).

Expanding C₀ in t and averaging gives, for small s,

C(V) = C₀(V − m) + (s²/2) C₀″(V − m) + …

The inversion below uses the full integral, so it doesn't require small s.

Two properties follow from the convolution.

• The dip becomes shallower. A weighted average of C₀ can't lie below the minimum of C₀.
• The area is unchanged. Shifting C₀ by t changes its integral over V by −t[C₀(∞) − C₀(−∞)]. Both limits equal C_ox, so the change is zero for every t. What C gains at the bottom of the dip it must lose elsewhere, and the dip widens.

3. The ideal curve, written in band bending

Let ψ be the surface band bending, positive when the bands bend down, and let u = qψ/kT. With Boltzmann statistics and a neutral bulk, one integration of Poisson's equation gives the surface field

E = sgn(u) √(2kTp₀/ε_s) F(u),
F² = e⁻ᵘ + u − 1 + (n_i/p₀)² (eᵘ − u − 1),

where ε_s is the permittivity of silicon. Gauss's law gives the gate voltage above flat band:

V₀(ψ) = ψ + ε_s E/C_ox.

With the silicon capacitance C_s = ε_s dE/dψ, this yields dV₀/dψ = 1 + C_s/C_ox. The film and the silicon are in series, so

1 − C₀/C_ox = 1/(1 + C_s/C_ox) = dψ/dV₀.

Insert this in the convolution and change the variable from V₀ to ψ:

c(V) = 1 − ∫ g(V − m − V₀(ψ)) dψ.

V₀(ψ) is explicit, so no equation has to be solved for ψ. For the numbers here the integral runs from u = −14 to u = 42. At both limits the integrand, written in units of kT/q, is below one millionth.

4. Which reading fixes which parameter

Differentiating the normal distribution gives two relations:

∂c/∂m = −∂c/∂V,
∂c/∂s = s ∂²c/∂V².

At the bottom of the smeared dip the slope is zero, so to first order the reading there depends on s and not on m. At an inflection point on a flank the curvature is zero, so to first order the reading there depends on m and not on s. A pair of readings near these two points separates the unknowns.

5. The inversion

Write J for the matrix of derivatives, with rows for readings 1 and 2 and columns for m and s. Newton's method repeats

(m, s) → (m, s) − J⁻¹ (c_model − c_read).

Start with m at the voltage of reading 1 and with an assumed s of 0.25 V.

Step | m (V) | s (V)
0 | 0.6000 | 0.2500
1 | 0.6832 | 0.3071
2 | 0.6941 | 0.2961
3 | 0.6937 | 0.2957

Further steps with J held fixed give m = 0.6937 V and s = 0.2957 V. With these values the model reproduces both readings.

To turn voltages into charge densities, use C_ox/q = 2.21 × 10¹² cm⁻² V⁻¹:

N̄ = (m − φ_ms) C_ox/q = 2.20 × 10¹² cm⁻²,
σ_N = s C_ox/q = 6.54 × 10¹¹ cm⁻².

6. How errors in the readings carry through

Small errors δc₁ and δc₂ in the readings shift the solution by δm and δs, where

J₁₁ δm + J₁₂ δs = δc₁,
J₂₁ δm + J₂₂ δs = δc₂.

With D = J₁₁J₂₂ − J₁₂J₂₁ the solution is

δm = (J₂₂ δc₁ − J₁₂ δc₂)/D,
δs = (J₁₁ δc₂ − J₂₁ δc₁)/D.

Rounding moves a reading by at most half a step, h = 0.00500. The worst combination of signs gives the first-order bounds

|δm| ≤ h(|J₂₂| + |J₁₂|)/|D|,
|δs| ≤ h(|J₁₁| + |J₂₁|)/|D|.

At the solution the derivatives, in V⁻¹, are

J₁₁ = 0.870, J₁₂ = −0.0640,
J₂₁ = −0.0686, J₂₂ = 0.804.

In each row the off-diagonal element is less than a quarter of the diagonal one in magnitude. Reading 1 thus mainly sets m, and reading 2 mainly sets s. The bounds are

|δm| ≤ 0.0062 V,
|δs| ≤ 0.0067 V.

The mean density also inherits the tolerance δφ of the work-function difference. Adding the two limits gives

|δN̄| ≤ (|δm| + δφ) C_ox/q = 5.8 × 10¹⁰ cm⁻²,
|δσ_N| ≤ |δs| C_ox/q = 1.5 × 10¹⁰ cm⁻².

The work-function difference doesn't enter σ_N. Nor does a common offset of the voltage scale: the model depends on V − m, so an offset shifts m by the same amount and leaves s alone. These bounds treat C_ox, p₀, n_i, ε_s and T as free of error.

7. The third reading as a test

At 1.8 V the fitted model predicts c = 0.6374, while the reading is 0.64. To judge the difference, carry the rounding errors of readings 1 and 2 into the prediction. With J₃₁ and J₃₂ the derivatives of c at the third voltage, the prediction moves by k₁δc₁ + k₂δc₂, where

k₁ = (J₃₁J₂₂ − J₃₂J₂₁)/D,
k₂ = (J₃₂J₁₁ − J₃₁J₁₂)/D.

Reading 3 has its own rounding error, so rounding permits a difference of up to

h(1 + |k₁| + |k₂|) = 0.013.

The difference found is 0.0026, which is inside this limit. The third reading is therefore consistent with normally distributed patches.

8. What the same dip would suggest if read as traps

Without smearing, the ideal dip has a minimum of c₀ = 0.0976. Reading 2 lies above it. Suppose an engineer assigns the difference to interface traps under a uniform film, with a trap capacitance per area C_it that doesn't vary with ψ. It adds to C_s, so at the minimum

c/(1 − c) = (C_s + C_it)/C_ox.

Subtracting the trap-free expression gives

C_it = C_ox [c/(1 − c) − c₀/(1 − c₀)].

With reading 2 for c, the apparent trap density C_it/q² is 3.48 × 10¹¹ cm⁻² eV⁻¹, although the model contains no traps.

A trap modelled as a series resistor–capacitor branch with response time τ contributes a parallel capacitance C_it/(1 + ω²τ²) at the angular frequency ω. This falls from C_it for ωτ ≪ 1 to C_it/2 at ωτ = 1. Frequency can therefore separate the two explanations if the measurement covers this range of ωτ while both carriers still follow the signal. Fixed charge has no response time. While both carriers follow the signal, C₀ doesn't depend on frequency, and neither do m and s. The smeared curve then has no frequency dispersion.

9. Answer

N̄ = (2.20 ± 0.06) × 10¹² cm⁻²
σ_N = (0.654 ± 0.015) × 10¹² cm⁻²

The readings were generated from the model with N̄ = 2.2 × 10¹² cm⁻² and σ_N = 6.5 × 10¹¹ cm⁻², then rounded. Both values lie inside the inferred intervals.